# How silicon/silica equilibrium lowers the oxygen-vacancy energy in HfO₂: a numerical check

```python
"""
Result under test: coexisting Si and SiO2 change the neutral oxygen-vacancy
formation energy in HfO2, relative to the O2 reference, by H/2.
H is the SiO2 formation enthalpy per formula unit (negative).
The vacancy energy is E_vac - E_perf + mu, where mu is the energy of one
oxygen atom in the reservoir. Energies are in eV and temperatures in K.
Phase energies have arbitrary elemental zeros. Material inputs are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, brentq
from scipy.special import gammaln

EV = const.e
KB = const.k / EV
BAR = 1.0e5

# Rough typical inputs for a hafnia gate film on oxidised silicon
silica_kj = -910.0
hafnia_kj = -1100.0
vacancy_o2 = 6.4
site_density = 5.5e22       # oxygen sites per cm^3
thickness = 3.0             # nm
anneal = 1000.0
room = 300.0
hop_barrier = 2.0
attempt_rate = 1.0e13       # per second
hop_length = 0.27           # nm
electron_drop = 0.5         # chosen energy drop per electron

H_silica = silica_kj * 1000 / (const.N_A * EV)
H_hafnia = hafnia_kj * 1000 / (const.N_A * EV)
shift = H_silica / 2
vacancy_si = vacancy_o2 + shift

# Lowest-energy phase assembly at fixed numbers of Si, O and Hf atoms
E_SI, E_O2, E_HF = -5.0, -10.0, -9.0


def make_phases(hafnia_energy=H_hafnia, silicide_energy=None):
    phases = {
        "Si": ((1, 0, 0), E_SI),
        "O2": ((0, 2, 0), E_O2),
        "Hf": ((0, 0, 1), E_HF),
        "SiO2": ((1, 2, 0), E_SI + E_O2 + H_silica),
        "HfO2": ((0, 2, 1), E_HF + E_O2 + hafnia_energy),
    }
    if silicide_energy is not None:
        phases["HfSi2"] = ((2, 0, 1), E_HF + 2 * E_SI + silicide_energy)
    return phases


def assembly(phases, budget):
    names = list(phases)
    composition = np.array([phases[name][0] for name in names]).T
    energies = [phases[name][1] for name in names]
    answer = linprog(energies, A_eq=composition, b_eq=budget,
                     bounds=(0, None), method="highs")
    assert answer.success
    return answer.fun, dict(zip(names, answer.x))


def added_oxygen_energy(phases, budget):
    larger = np.array(budget) + np.array([0, 1, 0])
    return assembly(phases, larger)[0] - assembly(phases, budget)[0]


film_change = vacancy_o2 - E_O2 / 2     # E_vac - E_perf
silicon_rich = (20, 12, 3)
oxygen_rich = (20, 80, 3)
normal = make_phases()
cost_si = film_change + added_oxygen_energy(normal, silicon_rich)
cost_o2 = film_change + added_oxygen_energy(normal, oxygen_rich)
assert abs(cost_si - vacancy_si) < 1e-7
assert abs(cost_o2 - vacancy_o2) < 1e-7
assert abs((cost_si - cost_o2) - shift) < 1e-7

# Changing only the O2 energy must leave the silicon-rich cost unchanged
changed_o2 = make_phases()
changed_o2["O2"] = ((0, 2, 0), E_O2 + 1.0)
assert abs(film_change + added_oxygen_energy(changed_o2, silicon_rich)
           - cost_si) < 1e-7
assert abs(film_change + added_oxygen_energy(changed_o2, oxygen_rich)
           - cost_o2 - 0.5) < 1e-7

# Host oxides just weaker and just stronger than silica
assert assembly(normal, silicon_rich)[1]["HfO2"] > 2.999
weak = assembly(make_phases(H_silica + 0.1), silicon_rich)[1]
strong = assembly(make_phases(H_silica - 0.1), silicon_rich)[1]
assert weak["HfO2"] < 1e-6 and strong["HfO2"] > 2.999

# An artificially strong silicide consumes hafnia but does not change mu
silicide_phases = make_phases(silicide_energy=-5.0)
silicide_result = assembly(silicide_phases, silicon_rich)[1]
assert silicide_result["HfO2"] < 1e-6
assert silicide_result["Si"] > 1 and silicide_result["SiO2"] > 1
assert abs(added_oxygen_energy(silicide_phases, silicon_rich)
           - added_oxygen_energy(normal, silicon_rich)) < 1e-7

# Explicit vacancy counting, at an artificial temperature for good counts
sites, count_temperature = 20000, 5000.0
vacancies = np.arange(sites + 1)
log_ways = (gammaln(sites + 1) - gammaln(vacancies + 1)
            - gammaln(sites - vacancies + 1))
box_energy = vacancies * film_change + vacancies / 2 * (
    normal["SiO2"][1] - normal["Si"][1])
box_free = box_energy - KB * count_temperature * log_ways
counted = vacancies[np.argmin(box_free)] / sites
odds = np.exp(-vacancy_si / (KB * count_temperature))
assert abs(counted / (odds / (1 + odds)) - 1) < 0.01


# Thermal models: harmonic solids and an ideal O2 gas
def wave_energy(wavenumber):
    return const.h * const.c * 100 * wavenumber / EV


def harmonic_free(quantum, temperature):
    thermal = KB * temperature
    return quantum / 2 + thermal * np.log(-np.expm1(-quantum / thermal))


silica_modes = [200] * 3 + [450] * 2 + [800] + [1100] * 3   # cm^-1
debye_temperature = 640.0
film_mode = 400.0                                         # cm^-1
o2_mode, o2_bond = 1600.0, 0.12e-9                         # cm^-1, m
oxygen_mass = 16 * const.atomic_mass
o2_mass = 2 * oxygen_mass


def silica_free(temperature):
    return sum(harmonic_free(wave_energy(w), temperature)
               for w in silica_modes)


def silicon_free(temperature):
    top = KB * debye_temperature
    return quad(lambda u: 9 * u**2 * harmonic_free(u * top, temperature),
                0, 1, epsabs=1e-12, epsrel=1e-11)[0]


def oxygen_free(temperature, pressure=BAR):
    thermal_j = const.k * temperature
    log_translation = (1.5 * np.log(2 * np.pi * o2_mass * thermal_j
                                    / const.h**2)
                       + np.log(thermal_j / pressure))
    inertia = oxygen_mass * o2_bond**2 / 2
    rotor = const.hbar**2 / (2 * inertia)
    levels = np.arange(1, 300, 2)       # allowed levels for spinless nuclei
    rotation = np.sum((2 * levels + 1)
                      * np.exp(-rotor * levels * (levels + 1) / thermal_j))
    return (harmonic_free(wave_energy(o2_mode), temperature)
            - KB * temperature * (log_translation + np.log(rotation)
                                  + np.log(3)))


def enthalpy(free, temperature):
    slope = (free(temperature + 1) - free(temperature - 1)) / 2
    return free(temperature) - temperature * slope


# Independent checks of the thermal models
quantum = wave_energy(450)
level_sum = np.sum(np.exp(-(np.arange(1000) + 0.5) * quantum
                          / (KB * anneal)))
assert abs(-KB * anneal * np.log(level_sum)
           - harmonic_free(quantum, anneal)) < 1e-10
box_length = 10e-9
box_numbers = np.arange(1, 20001)
box_sum = np.sum(np.exp(-box_numbers**2 * const.h**2
                        / (8 * o2_mass * box_length**2 * const.k * anneal)))
classical_box = (box_length * np.sqrt(2 * np.pi * o2_mass
                                     * const.k * anneal) / const.h)
assert abs(box_sum / classical_box - 1) < 1e-3   # finite-box edge term
standard = 298.15
assert abs(enthalpy(oxygen_free, standard) - wave_energy(o2_mode) / 2
           - 3.5 * KB * standard) < 1e-3
hot = 3000.0
hot_energy = 3 * KB * hot * (1 + debye_temperature**2 / (20 * hot**2))
assert abs(enthalpy(silicon_free, hot) / hot_energy - 1) < 1e-4

# Remove zero-point and thermal enthalpy from the standard enthalpy
static_H = H_silica - (enthalpy(silica_free, standard)
                       - enthalpy(silicon_free, standard)
                       - enthalpy(oxygen_free, standard))


def static_reference_shift(temperature):
    return (static_H + silica_free(temperature)
            - silicon_free(temperature)) / 2


def gas_reference_shift(temperature):
    return static_reference_shift(temperature) - oxygen_free(temperature) / 2


def equilibrium_pressure(temperature):
    return BAR * np.exp(2 * gas_reference_shift(temperature)
                        / (KB * temperature))


# Phase selection with free energies, for silicon and oxygen alone
hot_phases = {
    "Si": ((1, 0, 0), E_SI + silicon_free(anneal)),
    "O2": ((0, 2, 0), E_O2 + oxygen_free(anneal)),
    "SiO2": ((1, 2, 0), E_SI + E_O2 + static_H + silica_free(anneal)),
}
hot_difference = (added_oxygen_energy(hot_phases, (20, 12, 0))
                  - added_oxygen_energy(hot_phases, (20, 80, 0)))
assert abs(hot_difference - gas_reference_shift(anneal)) < 1e-7
log_pressure = brentq(lambda value: oxygen_free(anneal, np.exp(value))
                      - 2 * static_reference_shift(anneal), -150, 20)
assert abs(log_pressure - np.log(equilibrium_pressure(anneal))) < 1e-8
solid_term = (silica_free(anneal) - silicon_free(anneal)) / 2
gas_term = oxygen_free(anneal) / 2
assert abs(solid_term) < 0.2 * abs(gas_term)
assert abs(gas_reference_shift(anneal)) < abs(shift)

# Loss of one film oxygen removes three vibrations
lost_modes = -3 * harmonic_free(wave_energy(film_mode), anneal)
hot_vacancy = vacancy_o2 + static_reference_shift(anneal) + lost_modes


def vacancy_fraction(energy, temperature):
    weight = np.exp(-energy / (KB * temperature))
    return weight / (1 + weight)


cold_model_fraction = vacancy_fraction(vacancy_si, anneal)
hot_model_fraction = vacancy_fraction(hot_vacancy, anneal)
density = cold_model_fraction * site_density
hot_density = hot_model_fraction * site_density


# Time for the root-mean-square displacement to equal the film thickness
def crossing_time(temperature):
    rate = attempt_rate * np.exp(-hop_barrier / (KB * temperature))
    diffusion = rate * hop_length**2 / 6
    return thickness**2 / (2 * diffusion)


rng = np.random.default_rng(7)
hops = 300
directions = rng.integers(0, 6, size=(20000, hops), dtype=np.int8)
normal_steps = (np.sum(directions == 0, axis=1)
                - np.sum(directions == 1, axis=1))
mean_square = np.mean(normal_steps**2) * hop_length**2
walk_rate = attempt_rate * np.exp(-hop_barrier / (KB * anneal))
predicted_time = crossing_time(anneal) * mean_square / thickness**2
assert abs(predicted_time / (hops / walk_rate) - 1) < 0.05  # sampling error

print("INPUTS (rough or chosen)")
print(f"SiO2 formation enthalpy: {silica_kj:.0f} kJ/mol")
print(f"HfO2 formation enthalpy: {hafnia_kj:.0f} kJ/mol")
print(f"Vacancy energy, O2 reference: {vacancy_o2:.1f} eV")
print(f"Oxygen site density: {site_density:.1e} cm^-3")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Anneal temperature: {anneal:.0f} K")
print(f"Silica model modes: {silica_modes} cm^-1")
print(f"Silicon Debye temperature: {debye_temperature:.0f} K")
print(f"Film oxygen mode: {film_mode:.0f} cm^-1")
print(f"O2 vibration: {o2_mode:.0f} cm^-1")
print(f"O2 bond length: {o2_bond * 1e9:.2f} nm")
print(f"Hop barrier: {hop_barrier:.1f} eV")
print(f"Hop attempt rate: {attempt_rate:.1e} s^-1")
print(f"Hop length: {hop_length:.2f} nm")
print(f"Energy drop per electron: {electron_drop:.1f} eV")
print("MAIN RESULT")
print(f"SiO2 enthalpy per formula: {H_silica:.3f} eV")
print(f"Shift of vacancy energy: {shift:.3f} eV")
print(f"Vacancy energy with Si/SiO2: {vacancy_si:.3f} eV")
print(f"Phase-selection vacancy energy: {cost_si:.3f} eV")
print(f"HfO2 enthalpy per oxygen: {H_hafnia / 2:.3f} eV")
print(f"Margin against Hf metal: {shift - H_hafnia / 2:.3f} eV per O")
print("VACANCY DENSITY AT ANNEAL")
print(f"Thermal energy kT: {KB * anneal:.5f} eV")
print(f"Site fraction, no thermal terms: {cold_model_fraction:.2e}")
print(f"Density, no thermal terms: {density:.2e} cm^-3")
print(f"Sheet density: {density * thickness * 1e-7:.2e} cm^-2")
print(f"Density factor per 0.1 eV: {np.exp(0.1 / (KB * anneal)):.2f}")
print("NEGLECTED EFFECTS")
print(f"Static half formation energy: {static_H / 2:.3f} eV")
for temperature in (room, anneal):
    print(f"Shift from 1 bar O2 at {temperature:.0f} K: "
          f"{gas_reference_shift(temperature):.3f} eV")
    print(f"Shift from static O2 at {temperature:.0f} K: "
          f"{static_reference_shift(temperature):.3f} eV")
    print(f"Equilibrium O2 pressure at {temperature:.0f} K: "
          f"{equilibrium_pressure(temperature) / const.torr:.1e} Torr")
    print(f"Film crossing time at {temperature:.0f} K: "
          f"{crossing_time(temperature):.1e} s")
print(f"Half O2 thermal term at anneal: {gas_term:.3f} eV")
print(f"Half SiO2-minus-Si thermal term: {solid_term:.3f} eV")
print(f"Lost film vibrations at anneal: {lost_modes:+.3f} eV")
print(f"Vacancy free energy at anneal: {hot_vacancy:.3f} eV")
print(f"Density with thermal terms: {hot_density:.2e} cm^-3")
print(f"Energy gain from charging: {2 * electron_drop:.1f} eV")
print("success")
```

Running it gives:

```
INPUTS (rough or chosen)
SiO2 formation enthalpy: -910 kJ/mol
HfO2 formation enthalpy: -1100 kJ/mol
Vacancy energy, O2 reference: 6.4 eV
Oxygen site density: 5.5e+22 cm^-3
Film thickness: 3.0 nm
Anneal temperature: 1000 K
Silica model modes: [200, 200, 200, 450, 450, 800, 1100, 1100, 1100] cm^-1
Silicon Debye temperature: 640 K
Film oxygen mode: 400 cm^-1
O2 vibration: 1600 cm^-1
O2 bond length: 0.12 nm
Hop barrier: 2.0 eV
Hop attempt rate: 1.0e+13 s^-1
Hop length: 0.27 nm
Energy drop per electron: 0.5 eV
MAIN RESULT
SiO2 enthalpy per formula: -9.431 eV
Shift of vacancy energy: -4.716 eV
Vacancy energy with Si/SiO2: 1.684 eV
Phase-selection vacancy energy: 1.684 eV
HfO2 enthalpy per oxygen: -5.700 eV
Margin against Hf metal: 0.985 eV per O
VACANCY DENSITY AT ANNEAL
Thermal energy kT: 0.08617 eV
Site fraction, no thermal terms: 3.25e-09
Density, no thermal terms: 1.79e+14 cm^-3
Sheet density: 5.36e+07 cm^-2
Density factor per 0.1 eV: 3.19
NEGLECTED EFFECTS
Static half formation energy: -4.780 eV
Shift from 1 bar O2 at 300 K: -4.425 eV
Shift from static O2 at 300 K: -4.650 eV
Equilibrium O2 pressure at 300 K: 1.5e-146 Torr
Film crossing time at 300 K: 1.5e+23 s
Shift from 1 bar O2 at 1000 K: -3.747 eV
Shift from static O2 at 1000 K: -4.796 eV
Equilibrium O2 pressure at 1000 K: 1.3e-35 Torr
Film crossing time at 1000 K: 4.4e-01 s
Half O2 thermal term at anneal: -1.049 eV
Half SiO2-minus-Si thermal term: -0.016 eV
Lost film vibrations at anneal: +0.139 eV
Vacancy free energy at anneal: 1.743 eV
Density with thermal terms: 9.01e+13 cm^-3
Energy gain from charging: 1.0 eV
success
```
